# Choosing Source Admittances for Lane's Fit of Transistor Noise Parameters: a program that tests the result

```python
"""Lane's linear fit of transistor noise parameters, and its singular source sets.

Result under test: with normalized source admittance y = g + j b,
    F = A + B |y|^2/g + C/g + D b/g
gives, with S = sqrt(4 B C - D^2),
    Fmin = A + S, r = B, gopt = S/(2B), bopt = -D/(2B).
The fit is singular exactly when all source points lie on one circle or line.
F: noise factor; r = Rn*Y0: normalized noise resistance; yopt = gopt + j bopt:
optimum source admittance; Gamma = (1-y)/(1+y): source reflection coefficient.
Reference noise factors come from nodal analysis of a transistor circuit.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import minimize, least_squares, brentq

rng = np.random.default_rng(12)
T0, Y0 = 290.0, 0.02
FREQ, GM, CGS, CGD = 10e9, 0.090, 0.35e-12, 0.03e-12
RGS, GDS, TG, TD = 4.0, 0.005, 300.0, 1500.0
READ_DB = 0.05
REL = READ_DB * np.log(10) / 10

# Nodes: gate, junction of Cgs and Rgs, drain. Source terminal is ground.
jw = 2j * np.pi * FREQ
DEVICE = np.array([
    [jw * (CGS + CGD), -jw * CGS, -jw * CGD],
    [-jw * CGS, jw * CGS + 1 / RGS, 0],
    [GM - jw * CGD, -GM, GDS + jw * CGD]])


def circuit_f(y, gate_temp=TG, leak=0.0, source_temp=T0):
    """Output noise power divided by the part due to a source at T0."""
    ys = Y0 * np.asarray(y, dtype=complex)
    nodal = np.zeros(ys.shape + (3, 3), dtype=complex) + DEVICE
    nodal[..., 0, 0] += ys
    gain = np.abs(np.linalg.inv(nodal)[..., 2, :])**2
    shot = charge * leak / (2 * boltzmann)
    total = ((source_temp * ys.real + shot) * gain[..., 0]
             + gate_temp / RGS * gain[..., 1] + TD * GDS * gain[..., 2])
    return total / (T0 * ys.real * gain[..., 0])


def to_y(gamma):
    gamma = np.asarray(gamma, dtype=complex)
    return (1 - gamma) / (1 + gamma)


def design(y):
    y = np.asarray(y, dtype=complex)
    g = y.real
    return np.stack([np.ones_like(g), np.abs(y)**2 / g, 1 / g, y.imag / g], -1)


def lane_fit(y, f):
    """Least squares of relative residuals; the scaled target is all ones."""
    return np.linalg.pinv(design(y) / f[..., None]).sum(axis=-1)


def parameters(coef):
    a, b, c, d = np.moveaxis(np.asarray(coef), -1, 0)
    with np.errstate(invalid="ignore"):
        root = np.sqrt(4 * b * c - d**2)
    return np.stack([a + root, b, root / (2 * b), -d / (2 * b)], -1)


def standard_form(p, y):
    return p[0] + p[1] / y.real * np.abs(y - p[2] - 1j * p[3])**2


def allowed(p):
    m = p[..., 0] - 1
    return (p[..., 1] > 0) & (m >= 0) & (4 * p[..., 1] * p[..., 2] >= m)


def standard_errors(y, coef, rel):
    """First-order errors of Fmin, r, gopt, bopt."""
    _, b, c, d = coef
    root = np.sqrt(4 * b * c - d**2)
    p = parameters(coef)
    d_root = np.array([0, 2 * c / root, 2 * b / root, -d / root])
    d_b = np.array([0, 1, 0, 0])
    jac = np.array([design(p[2] + 1j * p[3]), d_b,
                    d_root / (2 * b) - root / (2 * b**2) * d_b,
                    [0, d / (2 * b**2), 0, -1 / (2 * b)]])
    x = design(y) / (design(y) @ coef)[:, None]
    cov = rel**2 * np.linalg.inv(x.T @ x)
    return np.sqrt(np.diag(jac @ cov @ jac.T))


def noisy(f, trials, rel):
    return f * np.exp(rel * rng.standard_normal((trials, len(f))))


def db(f):
    return 10 * np.log10(f)


def near_ring(scatter):
    radius = 0.5 + scatter * np.array([1, -1, 1, -1, 1, -1, 0])
    return radius * np.exp(2j * np.pi * np.arange(7) / 7)


good_gamma = np.r_[0, 0.5 * np.exp(1j * np.pi / 3 * np.arange(6))]
good = to_y(good_gamma)
ring = to_y(near_ring(0.0))
near = to_y(near_ring(0.01))
cured = np.r_[near, 1.0]

# Reference parameters without using the four-parameter formula.
best = minimize(lambda q: float(circuit_f(np.exp(q[0]) + 1j * q[1])),
                [0.0, 0.0], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 2000})
inner = np.linalg.inv(DEVICE[1:, 1:])
voltage_gain = -(inner @ DEVICE[1:, 0])[1]
rn_short = (TG / RGS * abs(inner[1, 0])**2 + TD * GDS * abs(inner[1, 1])**2) \
    / (T0 * abs(voltage_gain)**2)
truth = np.array([best.fun, rn_short * Y0, np.exp(best.x[0]), best.x[1]])
f_good = circuit_f(good)
coef = lane_fit(good, f_good)
exact_fit = parameters(coef)
assert np.allclose(exact_fit, truth, rtol=1e-5, atol=1e-7)
probe = to_y(0.7 * np.exp(1j * np.linspace(0.2, 5.9, 9)))
assert np.allclose(standard_form(exact_fit, probe), circuit_f(probe), rtol=1e-9)

# One noisy data set: linear fit, normal equations, and nonlinear fit agree.
f_read = noisy(f_good, 1, REL)[0]
coef_read = lane_fit(good, f_read)
fit_read = parameters(coef_read)
xw = design(good) / f_read[:, None]
assert np.allclose(np.linalg.solve(xw.T @ xw, xw.sum(axis=0)), coef_read,
                   rtol=1e-8, atol=1e-10)
direct = least_squares(lambda p: standard_form(p, good) / f_read - 1,
                       [1.5, 0.2, 1.0, 0.0], jac="3-point",
                       xtol=1e-14, ftol=1e-14, gtol=1e-14)
assert np.allclose(direct.x, fit_read, rtol=1e-5, atol=1e-6)

# Random positive noise correlation matrices give the physical bounds.
mix = 0.5 * (rng.standard_normal((200, 2, 2))
             + 1j * rng.standard_normal((200, 2, 2)))
corr = mix @ np.conj(np.swapaxes(mix, -1, -2))
f_rand = 1 + (corr[:, 1, 1].real[:, None]
              + corr[:, 0, 0].real[:, None] * np.abs(good)**2
              + 2 * (good * corr[:, 0, 1][:, None]).real) / good.real
p_rand = parameters(lane_fit(good, f_rand))
m_rand = p_rand[:, 0] - 1
det_rand = m_rand * (4 * p_rand[:, 1] * p_rand[:, 2] - m_rand) / 4
assert np.allclose(det_rand, np.linalg.det(corr).real, rtol=1e-6, atol=1e-9)
assert np.all(det_rand > -1e-9)

# Moving a fourth point until the matrix is singular puts it on the circle.
three = np.array([0.6, 0.1 + 0.5j, -0.3 - 0.2j])


def fourth(distance):
    return three.mean() + distance * np.exp(-1j * np.radians(50))


hit = brentq(lambda s: np.linalg.det(design(to_y(np.r_[three, fourth(s)]))),
             0.0, 0.75, xtol=1e-13)
z4 = fourth(hit)
cross = ((three[0] - three[2]) * (three[1] - z4)
         / ((three[0] - z4) * (three[1] - three[2])))
assert abs(cross.imag) < 1e-9

singular_sets = {
    "exact ring": ring,
    "real-axis line": to_y(np.linspace(-0.6, 0.6, 7)),
    "constant conductance": 1 + 1j * np.linspace(-1.5, 1.5, 7)}
for points in singular_sets.values():
    sv = np.linalg.svd(design(points), compute_uv=False)
    assert sv[3] / sv[0] < 1e-12 and sv[2] / sv[0] > 1e-3

# Two allowed devices that the exact ring cannot tell apart.


def kappa(rho):
    return (1 + rho**2) / (1 - rho**2)


null = np.array([-2 * kappa(0.5), 1, 1, 0])
twin = parameters(coef + 0.05 * null)
assert allowed(exact_fit) and allowed(twin)
ring_gap = np.max(np.abs(standard_form(twin, ring) - circuit_f(ring)))
assert ring_gap < 1e-10
centre_twin = standard_form(twin, np.array(1 + 0j))
centre_true = circuit_f(1.0)
assert abs(centre_twin - centre_true) > 0.01
gamma_opt = complex(to_y(exact_fit[2] + 1j * exact_fit[3]))
slope = 2 * (kappa(abs(gamma_opt)) - kappa(0.5))
step = 1e-5
slope_fd = (parameters(coef + step * null)[0]
            - parameters(coef - step * null)[0]) / (2 * step)
assert abs(slope - slope_fd) < 1e-5

# Near-ring scaling and identification of the offending circle.
s_min = [np.linalg.svd(design(to_y(near_ring(s))), compute_uv=False)[3]
         for s in (0.01, 0.005)]
# Departure from two is allowed for higher orders in the radial scatter.
assert abs(s_min[0] / s_min[1] - 2) < 0.1
na, nb, nc, nd = np.linalg.svd(design(near))[2][3]
lead = nb + nc - na
circle_centre = ((nb - nc) + 1j * nd) / lead
circle_radius = np.sqrt(abs(circle_centre)**2 - (na + nb + nc) / lead)
assert abs(circle_centre) < 0.05 and abs(circle_radius - 0.5) < 0.02

# First-order errors against simulation, at small noise where they apply.
small = parameters(lane_fit(good, noisy(f_good, 4000, REL / 10)))
assert np.allclose(small.std(axis=0), standard_errors(good, coef, REL / 10),
                   rtol=0.06)
sets = {"matched + ring": good, "near ring": near, "near ring + matched": cured}
errors, rejected = {}, {}
for name, points in sets.items():
    errors[name] = standard_errors(points, coef, REL)
    trial = parameters(lane_fit(points, noisy(circuit_f(points), 4000, REL)))
    rejected[name] = 1 - allowed(trial).mean()
assert errors["near ring"][1] > 3 * errors["near ring + matched"][1]
assert rejected["near ring"] > 3 * rejected["matched + ring"]

# Neglected effects.
wrong = good_gamma + 0.005 * (rng.standard_normal((4000, 7))
                             + 1j * rng.standard_normal((4000, 7)))
p_wrong = parameters(lane_fit(good, circuit_f(to_y(wrong))))
assert np.all(np.isfinite(p_wrong))
variants = {"cold source at 297 K, known gain": dict(source_temp=297.0),
            "gate-source leakage 10 uA": dict(leak=10e-6),
            "gate region at 400 K": dict(gate_temp=400.0)}


def show(label, p):
    print(f"{label}: Fmin {p[0]:.4f} = {db(p[0]):.3f} dB, Rn {p[1]/Y0:.2f} ohm,"
          f" Gopt {p[2]*Y0*1e3:.2f} mS, Bopt {p[3]*Y0*1e3:.2f} mS")


print(f"Frequency {FREQ/1e9:.0f} GHz, Y0 {Y0*1e3:.0f} mS, T0 {T0:.0f} K")
print(f"gm {GM*1e3:.0f} mS, gds {GDS*1e3:.0f} mS, Rgs {RGS:.0f} ohm")
print(f"Cgs {CGS*1e12:.2f} pF, Cgd {CGD*1e12:.2f} pF")
print(f"Gate temperature {TG:.0f} K, drain temperature {TD:.0f} K")
print(f"Cutoff frequency {GM/(2*np.pi*(CGS+CGD))/1e9:.1f} GHz")
print(f"Reading error {READ_DB:.2f} dB, relative error of F {REL:.5f}")
show("Circuit reference", truth)
print(f"Gamma_opt: size {abs(gamma_opt):.3f}, "
      f"angle {np.degrees(np.angle(gamma_opt)):.1f} deg")
print("Readings: |Gamma|, angle deg, Gs mS, Bs mS, true F, read F, read dB")
for z, y, ft, fr in zip(good_gamma, good, f_good, f_read):
    print(f"  {abs(z):.1f} {np.degrees(np.angle(z)):7.1f} {y.real*Y0*1e3:8.3f}"
          f" {y.imag*Y0*1e3:8.3f} {ft:.4f} {fr:.4f} {db(fr):.3f}")
print("Fitted A, B, C, D (normalized): "
      + ", ".join(f"{v:.5f}" for v in coef_read))
print(f"Fitted S {np.sqrt(4*coef_read[1]*coef_read[2]-coef_read[3]**2):.5f}")
show("Fit to readings", fit_read)
print(f"Fit bound: Fmin-1 {fit_read[0]-1:.4f}, "
      f"4 Rn Gopt {4*fit_read[1]*fit_read[2]:.4f}")
si_scale = np.array([1, Y0, 1 / Y0, 1])
print(f"Good set condition number: normalized {np.linalg.cond(design(good)):.2f},"
      f" in siemens {np.linalg.cond(design(good)*si_scale):.0f}")
for name, points in singular_sets.items():
    print(f"{name}: rank {np.linalg.matrix_rank(design(points), tol=1e-10)} of 4")
print("First-order standard errors; share of physically rejected fits:")
for name, points in sets.items():
    se = errors[name]
    print(f"  {name}: condition {np.linalg.cond(design(points)):.1f}, "
          f"Fmin {10/np.log(10)*se[0]/truth[0]:.3f} dB, Rn {se[1]/Y0:.2f} ohm, "
          f"Gopt {se[2]*Y0*1e3:.2f} mS, Bopt {se[3]*Y0*1e3:.2f} mS, "
          f"rejected {100*rejected[name]:.1f} %")
print(f"Near ring normal-matrix condition "
      f"{np.linalg.cond(design(near).T @ design(near)):.0f}")
print(f"Smallest singular value: scatter 0.01 {s_min[0]:.5f}, "
      f"scatter 0.005 {s_min[1]:.5f}")
print(f"Offending circle: centre {circle_centre.real:.4f} "
      f"{circle_centre.imag:+.4f}j, radius {circle_radius:.4f}")
show("Indistinguishable device", twin)
print(f"Null shift t 0.05, kappa(0.5) {kappa(0.5):.4f}, dFmin/dt {slope:.4f}")
print(f"Largest F difference on exact ring {ring_gap:.1e}")
print(f"F at matched source: reference {centre_true:.4f}, twin {centre_twin:.4f}")
print(f"Source Gamma error 0.005 per component, exact F: Fmin spread "
      f"{db(p_wrong[:, 0]).std():.3f} dB, Rn spread "
      f"{p_wrong[:, 1].std()/Y0:.2f} ohm")
for name, change in variants.items():
    p = parameters(lane_fit(good, circuit_f(good, **change)))
    print(f"{name}: Fmin shift {db(p[0])-db(exact_fit[0]):+.3f} dB, "
          f"Rn shift {(p[1]-exact_fit[1])/Y0:+.2f} ohm")
print("all good")
```

It prints:

```
Frequency 10 GHz, Y0 20 mS, T0 290 K
gm 90 mS, gds 5 mS, Rgs 4 ohm
Cgs 0.35 pF, Cgd 0.03 pF
Gate temperature 300 K, drain temperature 1500 K
Cutoff frequency 37.7 GHz
Reading error 0.05 dB, relative error of F 0.01151
Circuit reference: Fmin 1.1683 = 0.675 dB, Rn 7.33 ohm, Gopt 10.91 mS, Bopt -11.43 mS
Gamma_opt: size 0.443, angle 71.8 deg
Readings: |Gamma|, angle deg, Gs mS, Bs mS, true F, read F, read dB
  0.0     0.0   20.000    0.000 1.2464 1.2463 0.956
  0.5     0.0    6.667    0.000 1.3316 1.3477 1.296
  0.5    60.0    8.571   -9.897 1.1749 1.1850 0.737
  0.5   120.0   20.000  -23.094 1.2484 1.2588 1.000
  0.5   180.0   60.000   -0.000 1.4785 1.5063 1.779
  0.5  -120.0   20.000   23.094 1.6351 1.6126 2.075
  0.5   -60.0    8.571    9.897 1.5617 1.5505 1.905
Fitted A, B, C, D (normalized): 1.00079, 0.15086, 0.09468, 0.15759
Fitted S 0.17972
Fit to readings: Fmin 1.1805 = 0.721 dB, Rn 7.54 ohm, Gopt 11.91 mS, Bopt -10.45 mS
Fit bound: Fmin-1 0.1805, 4 Rn Gopt 0.3594
Good set condition number: normalized 18.28, in siemens 10071
exact ring: rank 3 of 4
real-axis line: rank 3 of 4
constant conductance: rank 3 of 4
First-order standard errors; share of physically rejected fits:
  matched + ring: condition 18.3, Fmin 0.033 dB, Rn 0.62 ohm, Gopt 1.61 mS, Bopt 1.04 mS, rejected 3.1 %
  near ring: condition 141.7, Fmin 0.124 dB, Rn 4.50 ohm, Gopt 11.53 mS, Bopt 7.01 mS, rejected 42.5 %
  near ring + matched: condition 19.4, Fmin 0.031 dB, Rn 0.61 ohm, Gopt 1.56 mS, Bopt 1.01 mS, rejected 2.8 %
Near ring normal-matrix condition 20076
Smallest singular value: scatter 0.01 0.04783, scatter 0.005 0.02392
Offending circle: centre 0.0010 +0.0010j, radius 0.5004
Indistinguishable device: Fmin 1.1301 = 0.531 dB, Rn 9.83 ohm, Gopt 14.67 mS, Bopt -8.52 mS
Null shift t 0.05, kappa(0.5) 1.6667, dFmin/dt -0.3550
Largest F difference on exact ring 1.3e-15
F at matched source: reference 1.2464, twin 1.1798
Source Gamma error 0.005 per component, exact F: Fmin spread 0.006 dB, Rn spread 0.13 ohm
cold source at 297 K, known gain: Fmin shift +0.089 dB, Rn shift +0.00 ohm
gate-source leakage 10 uA: Fmin shift +0.064 dB, Rn shift +0.00 ohm
gate region at 400 K: Fmin shift +0.086 dB, Rn shift +1.37 ohm
all good
```
